# Kekulé counts and the magic ratio rule

For a benzenoid molecule contacted at two perimeter sites $r$ and $s$, the midgap Green function of the isolated molecule follows from counting Kekulé structures:

$$|g_{rs}(0)|=\frac{K_{rs}}{K\,|t|}.$$

Here $K$ is the number of Kekulé structures of the molecule, $K_{rs}$ is the number left after sites $r$ and $s$ are deleted, and $t$ is the hopping energy. For weak coupling, the conductances of two connectivities are then in the ratio of squared integers. This page derives both statements and applies them to phenanthrene.

## Premises and conventions

**Molecule.** A benzenoid is the set of all sites and bonds of the honeycomb lattice that lie on or inside one simple closed lattice cycle, the perimeter. Each site carries one orbital, and the orbitals are orthonormal. All on-site energies are equal and define $E=0$. Nearest neighbours are coupled by the same real hopping $t\neq0$, and there is no other coupling. Electrons do not interact. The Hamiltonian is thus $H=tA$, with $A$ the adjacency matrix.

**Kekulé structures.** A Kekulé structure is a perfect matching: a choice of bonds such that each site belongs to one chosen bond. We assume $K\geq1$.

**Contacts.** The left lead couples to site $r$ and the right lead to another site $s$, both on the perimeter. At $E=0$ the leads add the self-energies $-i\Gamma_L/2$ at $r$ and $-i\Gamma_R/2$ at $s$, with $\Gamma_L,\Gamma_R>0$.

**Transport.** The conductance is taken in linear response at zero temperature, with spin degeneracy and the Fermi energy at $E=0$.

**Green functions.** The isolated molecule has $g(E)=(E-H)^{-1}$. The contacted molecule has $G(E)=(E-H-\Sigma)^{-1}$, where $\Sigma$ contains the two self-energies.

## Step 1: reduce the inverse to one block

The honeycomb lattice has two sublattices, and each bond joins one to the other. A Kekulé structure pairs the sites of the first sublattice with those of the second, so $K\geq1$ implies that both contain the same number $n$ of sites. Listing the first sublattice before the second gives

$$H=t\begin{pmatrix}0&B\\B^{T}&0\end{pmatrix},\qquad \det H=(-1)^n t^{2n}(\det B)^2,$$

where $B_{ij}=1$ if site $i$ of the first sublattice is bonded to site $j$ of the second, and $B_{ij}=0$ otherwise.

Step 4 shows that $\det B\neq0$. The inverse is then

$$H^{-1}=\frac1t\begin{pmatrix}0&(B^{T})^{-1}\\B^{-1}&0\end{pmatrix},$$

as multiplication by $H$ confirms. Since $g(0)=-H^{-1}$, two cases follow.

- If $r$ and $s$ lie on the same sublattice, $g_{rs}(0)=0$. The diagonal elements $g_{rr}(0)$ vanish for the same reason.
- If $r$ is site $i$ of the first sublattice and $s$ is site $j$ of the second, Cramer's rule gives

$$g_{rs}(0)=-\frac{(B^{-1})_{ji}}{t}=-\frac{(-1)^{i+j}\det B^{(ij)}}{t\,\det B},$$

where $B^{(ij)}$ is $B$ without row $i$ and column $j$. Because $H$ is real and symmetric, $g_{sr}(0)=g_{rs}(0)$, so the order of the two sites does not matter.

The matrix $B^{(ij)}$ is the corresponding block for the molecule with $r$ and $s$ deleted. Both determinants must now be related to matchings.

## Step 2: expand the determinants in matchings

The Leibniz expansion reads

$$\det B=\sum_{\pi}\operatorname{sgn}(\pi)\prod_{i=1}^{n}B_{i\pi(i)}.$$

A term is non-zero when each site $i$ is bonded to its partner $\pi(i)$. The non-zero terms therefore correspond one to one to the Kekulé structures, and each equals $+1$ or $-1$. The same holds for $\det B^{(ij)}$ and the matchings of the reduced molecule.

To compare two signs, take matchings $M$ and $M'$ with permutations $\pi$ and $\pi'$. Their relative sign is $\operatorname{sgn}(\pi^{-1}\pi')$. Bonds common to both matchings give fixed points of $\pi^{-1}\pi'$. The remaining bonds form disjoint cycles in which bonds of $M$ and $M'$ alternate.

On such a cycle of length $L=2m$, the permutation $\pi^{-1}\pi'$ moves each of the $m$ first-sublattice sites to the next one. This is a cyclic permutation of $m$ objects, with sign $(-1)^{m-1}$. The two terms have equal signs if $m$ is odd for each cycle, that is, if

$$L\equiv2 \pmod 4 .$$

## Step 3: find the length of a cycle

Let a cycle $C$ of length $L$ enclose $q$ hexagons and have $p$ sites strictly inside it. The enclosed hexagons tile a disc with $L+p$ sites and, say, $b$ bonds. Euler's formula for a disc gives

$$(L+p)-b+q=1 .$$

Each bond strictly inside $C$ borders two enclosed hexagons, while each bond on $C$ borders one. Counting hexagon sides gives $6q=2b-L$, so $b=(6q+L)/2$. Inserting this into Euler's formula yields

$$L=4q+2-2p .$$

Hence $L\equiv2\pmod4$ whenever $p$ is even.

## Step 4: show that all signs agree

Let $C$ be one of the alternating cycles of Step 2, either in the full molecule or in the molecule without $r$ and $s$.

First, neither $r$ nor $s$ lies strictly inside $C$. The region bounded by $C$ is contained in the region bounded by the perimeter, and a perimeter site is not an interior point of the latter. All $p$ sites inside $C$ are therefore still present after the deletion.

Second, the matching $M$ pairs these $p$ sites among themselves. A site inside $C$ cannot be bonded to a site outside it, because the graph is planar. It cannot be matched to a site on $C$ either, because each site on $C$ is already matched along $C$. So $p$ is even.

By Step 3, $L\equiv2\pmod4$ for each alternating cycle. By Step 2, all non-zero terms within one determinant have the same sign. Therefore

$$|\det B|=K,\qquad |\det B^{(ij)}|=K_{rs}.$$

The first equality, with $K\geq1$, supplies the condition $\det B\neq0$ used in Step 1.

## Step 5: the Kekulé-count formula

Combining Steps 1 and 4 gives

$$\boxed{\,|g_{rs}(0)|=\frac{K_{rs}}{K\,|t|}\,}$$

for two different perimeter sites. It also covers two sites on the same sublattice: deleting them leaves unequal sublattices, so $K_{rs}=0$, in agreement with $g_{rs}(0)=0$.

In terms of the full matrix, $g_{rs}(0)$ is, up to sign, a cofactor of $H$ divided by $\det H$. Since $|\det H|=|t|^{2n}K^2$, the cofactor has modulus $|t|^{2n-1}K\,K_{rs}$. One factor $K$ cancels in the quotient.

The energy $E=0$ is indeed midgap. If $(u,v)$ is an eigenvector of $H$ with energy $E$, written in sublattice blocks, then $(u,-v)$ is an eigenvector with energy $-E$. The levels thus come in pairs $\pm E$, and none is zero because $\det H\neq0$. With one electron per site, the $n$ negative levels are filled, and $E=0$ is halfway between the highest filled and the lowest empty level.

## Step 6: attach the leads

Write $\gamma=g_{rs}(0)$, which is real. The Dyson equation is $G=g+g\Sigma G$. Since $\Sigma$ acts on $r$ and $s$ alone, the equation closes on these two sites. With the vanishing diagonal elements from Step 1, the blocks at $E=0$ are

$$g=\begin{pmatrix}0&\gamma\\\gamma&0\end{pmatrix},\qquad
\Sigma=\begin{pmatrix}-i\Gamma_L/2&0\\0&-i\Gamma_R/2\end{pmatrix}.$$

Hence

$$1-g\Sigma=\begin{pmatrix}1&i\gamma\Gamma_R/2\\i\gamma\Gamma_L/2&1\end{pmatrix},\qquad
\det(1-g\Sigma)=1+\frac{\Gamma_L\Gamma_R\gamma^2}{4}.$$

This determinant is positive, so $G=(1-g\Sigma)^{-1}g$ exists. Its off-diagonal element is

$$G_{rs}(0)=\frac{\gamma}{1+\Gamma_L\Gamma_R\gamma^2/4}.$$

For non-interacting electrons the transmission is $T=\operatorname{Tr}(\Gamma^{L}G\,\Gamma^{R}G^\dagger)$. Here the matrix $\Gamma^{L}$ has the single non-zero element $\Gamma_L$ at $r$, and $\Gamma^{R}$ has $\Gamma_R$ at $s$. The trace reduces to $\Gamma_L\Gamma_R|G_{rs}|^2$, so

$$T_{rs}=\frac{\Gamma_L\Gamma_R\gamma^2}{\left(1+\Gamma_L\Gamma_R\gamma^2/4\right)^2},
\qquad |\gamma|=\frac{K_{rs}}{K|t|}.$$

The Landauer formula then gives the conductance $\mathcal G_{rs}=(2e^2/h)\,T_{rs}$.

## Step 7: the magic ratio rule

Compare the connectivity $(r,s)$ with another perimeter pair $(u,v)$ of the same molecule, using the same $\Gamma_L\Gamma_R$ and assuming $K_{uv}\neq0$. The weak-coupling limit is $\Gamma_L\Gamma_R/t^2\to0$. Both denominators of $T$ then tend to 1, while $\Gamma_L\Gamma_R$, $K$ and $t$ cancel between the numerators:

$$\boxed{\,\frac{\mathcal G_{rs}}{\mathcal G_{uv}}\;\longrightarrow\;\left(\frac{K_{rs}}{K_{uv}}\right)^2\,}$$

The integers $K_{rs}$ are the magic numbers of the connectivities.

## Numerical illustration: phenanthrene

**Graph.** Number the 14 carbon sites of the phenanthrene model consecutively around the perimeter. The bonds are the 14 perimeter bonds 1–2, 2–3, …, 13–14, 14–1 and the two inner bonds 5–14 and 6–11. Odd and even sites form the two sublattices. All sites lie on the perimeter, so the formula applies to each pair of different sites.

**Kekulé structures of the molecule.** Sort them by the inner bonds they contain.

- Neither inner bond: the 14-site perimeter cycle has 2 matchings.
- 5–14 but not 6–11: the remaining chains 1…4 and 6…13 have 1 matching each, giving 1 structure.
- 6–11 but not 5–14: the remaining chains 7…10 and 12…5 (through 14 and 1) have 1 matching each, giving 1 structure.
- Both inner bonds: the remaining chains 1…4, 7…10 and 12–13 give 1 structure.

The total is $K=5$.

**Three connectivities.** Delete the contacted sites and follow the forced bonds.

- Sites 1 and 4: bond 2–3 is forced. Sites 5 to 14 remain as two fused hexagons. Their ten-site outer cycle has 2 matchings, and the inner bond 6–11 adds 1. Hence $K_{1,4}=3$.
- Sites 3 and 12: bonds 1–2, 4–5 and 13–14 are forced. The hexagon of sites 6 to 11 remains, with 2 matchings. Hence $K_{3,12}=2$.
- Sites 2 and 9: bonds 1–14, 3–4, 7–8 and 10–11 are forced, followed by 5–6 and 12–13. Hence $K_{2,9}=1$.

**Conductances.** Take an assumed hopping of $|t|=$ 2.5 eV and assumed couplings $\Gamma_L=\Gamma_R=$ 0.05 eV. The formulas of Steps 5 and 6, with their full denominators, give:

| Contacted sites | Magic number | Modulus of $g_{rs}(0)$ (1/eV) | Transmission | Conductance (S) |
|---|---|---|---|---|
| 1 and 4 | 3 | 0.240 | 1.44 × 10⁻⁴ | 1.12 × 10⁻⁸ |
| 3 and 12 | 2 | 0.160 | 6.40 × 10⁻⁵ | 4.96 × 10⁻⁹ |
| 2 and 9 | 1 | 0.0800 | 1.60 × 10⁻⁵ | 1.24 × 10⁻⁹ |

Relative to the pair (2, 9), the conductance is larger by a factor of 8.99942 for the pair (1, 4) and by a factor of 3.99990 for the pair (3, 12). The magic ratio rule gives the weak-coupling limits $3^2=9$ and $2^2=4$. In this model, both computed ratios agree with these limits to within one part in a thousand.